# The four-point probe factor π/ln 2 for a thin conducting sheet

## What dimensions fix

Four point contacts touch a conducting sheet along a straight line, with equal spacing $s$. A steady current $I$ enters at contact 1 and leaves at contact 4. An ideal voltmeter, which draws no current, reads $V=V_2-V_3$ between the inner contacts.

The sheet is infinite in its plane, uniform, isotropic and ohmic. If its resistivity is $\rho$ and its thickness $t$ is much smaller than $s$, the field hardly varies through the thickness, except within a distance of order $t$ from a contact. The current per unit width is then $K=tE/\rho$, so the material enters through one number, the sheet resistance

$$R_s=\frac{\rho}{t},\qquad \mathbf K=\frac{\mathbf E}{R_s}.$$

Since $K$ is a current per length and $E$ a voltage per length, $R_s$ is a resistance. The ratio $V/I$ is also a resistance and, the equations being linear, does not depend on $I$. The remaining quantity, $s$, is a length, and there is no second length with which to form a pure number. Hence

$$\frac VI=c\,R_s ,$$

with $c$ a pure number. Doubling the spacing changes nothing: the current path is longer and wider in the same proportion. What remains is to find $c$.

The relations below hold in any consistent units. In atomic units, with $e=\hbar=m_e=1$, a film with electron density $n$ and mobility $\mu$ has $1/R_s=n\mu t$, and the unit of resistance is $\hbar/e^2$.

## One contact

Let current $I$ enter at a single point. By symmetry it spreads radially. In the steady state no charge accumulates, so every circle of radius $r$ around the contact carries the whole current:

$$2\pi r K=I\quad\Rightarrow\quad K=\frac{I}{2\pi r},\qquad E=R_sK=\frac{IR_s}{2\pi r}.$$

With $E=-d\phi/dr$, integration gives

$$\phi(r)=-\frac{IR_s}{2\pi}\ln r+\text{constant}.$$

The potential falls away from the source, as it must for current flowing outward. The logarithm of a length is harmless because a change of length unit changes only the constant.

The limit $r\to\infty$ shows a defect: $\phi\to-\infty$. One contact alone would have to push its current to infinity through an infinite resistance. A sink is needed.

## Source and sink

Away from the contacts $\nabla\cdot\mathbf K=0$, and therefore $\nabla^2\phi=0$. This equation is linear, so the potentials of a source $+I$ and a sink $-I$ add. With $r_1$ and $r_4$ the distances from contacts 1 and 4,

$$\phi=-\frac{IR_s}{2\pi}\left(\ln r_1-\ln r_4\right)=-\frac{IR_s}{2\pi}\ln\frac{r_1}{r_4}.$$

Far away $r_1/r_4\to1$ and $\phi\to0$, so the divergence has gone. Among potentials that stay bounded far away and have only these logarithmic singularities at the contacts, the solution is also unique up to a constant. The difference of two such solutions has no singularity at the contacts, satisfies Laplace's equation everywhere and stays bounded; such a function in the plane is constant.

## Four contacts

First allow a slightly more general array: current contacts at $x=-b$ and $x=+b$, voltage contacts at $x=-a$ and $x=+a$, with $a<b$. At $x=-a$ the distances are $r_1=b-a$ and $r_4=b+a$, so

$$V_2=-\frac{IR_s}{2\pi}\ln\frac{b-a}{b+a}=+\frac{IR_s}{2\pi}\ln\frac{b+a}{b-a}.$$

At $x=+a$ the distances are exchanged, which gives $V_3=-V_2$. Therefore

$$\frac VI=\frac{2V_2}{I}=\frac{R_s}{\pi}\ln\frac{b+a}{b-a}. \tag{1}$$

A limit tests the factor. For $a\ll b$ the voltage should be the midpoint field times $2a$. Source and sink both push current to the right there, so the field is $2\times IR_s/(2\pi b)$, and the voltage is $2aIR_s/(\pi b)$. In (1), $\ln[(b+a)/(b-a)]\approx2a/b$, which gives the same result.

Equal spacing means $a=s/2$ and $b=3s/2$. Then $(b+a)/(b-a)=2s/s=2$, and

$$\boxed{\frac VI=\frac{\ln2}{\pi}R_s,\qquad R_s=\frac{\pi}{\ln2}\,\frac VI\approx4.532\,\frac VI.}$$

The 2 inside the logarithm is the ratio of the distances from an inner contact to the two current contacts. The $\pi$ comes from the circular spreading: $2\pi$ from the circle, halved because source and sink contribute equally. The resistances of the current contacts do not enter $V$, and those of the voltage contacts carry no current.

## The same number from a resistor network

A square network of equal resistors $R$ gives a route that does not start from the logarithm. If the cell side is $h$ and a uniform field produces a drop $v$ per cell, then $E=v/h$ and $K=(v/R)/h$, so the network has sheet resistance $R$.

Inject $I$ at node $(0,0)$ of an infinite network. Kirchhoff's current law at node $(m,n)$ reads

$$4\phi_{m,n}-\phi_{m+1,n}-\phi_{m-1,n}-\phi_{m,n+1}-\phi_{m,n-1}=RI\,\delta_{m0}\delta_{n0}.$$

Write $\phi_{m,n}=\int_{-\pi}^{\pi}\frac{d\beta}{2\pi}e^{i\beta n}f_m(\beta)$. Then

$$(4-2\cos\beta)f_m-f_{m+1}-f_{m-1}=RI\,\delta_{m0}.$$

For $m\neq0$ the decaying solution is $f_m=Ce^{-\alpha|m|}$ with $\cosh\alpha=2-\cos\beta$. At $m=0$ the equation becomes $C(2\cosh\alpha-2e^{-\alpha})=2C\sinh\alpha=RI$, which fixes $C$. A single source again gives a divergent integral, from $\beta\to0$, but potential differences are finite. For contacts $m$ cells apart, source and sink contribute equally to $V=2(\phi_{m,0}-\phi_{2m,0})$, so

$$\frac VI=\frac R\pi\int_0^\pi\frac{e^{-m\alpha}-e^{-2m\alpha}}{\sinh\alpha}\,d\beta .$$

When $m$ is large, only small $\beta$ matters, where $\alpha\approx\sinh\alpha\approx\beta$. The integral tends to

$$\int_0^\infty\frac{e^{-m\beta}-e^{-2m\beta}}{\beta}d\beta=\int_m^{2m}du\int_0^\infty e^{-u\beta}d\beta=\int_m^{2m}\frac{du}{u}=\ln2 .$$

Numerically, $V/(IR)$ is 0.221239 for a spacing of 6 cells and 0.220636 for 200 cells; the latter agrees with $\ln2/\pi=0.220636$ to the digits shown.

Finite networks with free edges, solved directly with all four contacts present, give 0.225267 for $121\times121$ nodes and 0.222256 for $241\times241$, both at a spacing of 6 cells. Removing an edge term proportional to the inverse square of the width gives 0.221241, in agreement with the infinite network at that spacing.

## How thin is thin?

Now let the sheet have a finite thickness $t$, with insulating top and bottom faces and the contacts on top. In a half-space, current from a surface contact crosses hemispheres of area $2\pi r^2$, so $\phi=\rho I/(2\pi r)$. To stop current crossing both faces, reflect this source repeatedly in them. Equal sources then lie at heights $2nt$ for all integers $n$. Source and sink again contribute equally:

$$\frac VI=\frac\rho\pi\sum_{n=-\infty}^{\infty}g(2nt),\qquad g(z)=\frac1{\sqrt{s^2+z^2}}-\frac1{\sqrt{4s^2+z^2}}.$$

In the thick limit $t\gg s$ only $n=0$ survives. Then $g(0)=1/s-1/(2s)=1/(2s)$ and $V/I=\rho/(2\pi s)$, the half-space result, which does depend on $s$.

In the thin limit the terms are closely spaced and the sum becomes an integral divided by the step $2t$. Since $\int_0^Z g\,dz=\operatorname{arsinh}(Z/s)-\operatorname{arsinh}(Z/2s)\to\ln2$ as $Z\to\infty$, the integral over all $z$ is $2\ln2$, and

$$\frac VI\to\frac{\rho}{\pi}\,\frac{2\ln2}{2t}=\frac{\ln2}{\pi}R_s .$$

Poisson's summation formula gives the correction. It replaces the sum by Fourier integrals of $g$ at wavenumbers $q=\pi k/t$:

$$\sum_n g(2nt)=\frac1{2t}\sum_{k=-\infty}^{\infty}\int_{-\infty}^{\infty}g(z)\cos\frac{\pi kz}{t}\,dz .$$

The modified Bessel function $K_0$ is defined here by $\int_0^\infty\cos(qz)/\sqrt{r^2+z^2}\,dz=K_0(qr)$ for $q,r>0$. The $k=0$ term is the thin result; pairing $\pm k$ and dividing by that term gives the relative excess of $V/I$ over the thin-sheet value:

$$\frac{2}{\ln2}\sum_{k=1}^{\infty}\left[K_0\!\left(\frac{\pi ks}{t}\right)-K_0\!\left(\frac{2\pi ks}{t}\right)\right].$$

For large argument $K_0(x)\approx\sqrt{\pi/(2x)}\,e^{-x}$, so the excess vanishes exponentially as $t/s\to0$. It is 0.26 % at $t/s=0.5$, reaches 1 % at $t/s=0.62$, and is 8.5 % at $t/s=1$. A thickness of half the spacing therefore still counts as thin at the 1 % level.

## How large is infinite?

Put the array at the centre of an insulated disc of radius $R$ and diameter $d=2R$, with $d>3s$. No current may cross the rim. For a contact at distance $x_0$ from the centre, try an equal image on the same ray at $x_0'=R^2/x_0$. With $\theta$ the angle from that ray and $D=R^2+x_0^2-2Rx_0\cos\theta$, the radial derivative of the two logarithms at the rim is

$$\frac{R-x_0\cos\theta}{D}+\frac{R-x_0'\cos\theta}{R^2+x_0'^2-2Rx_0'\cos\theta}.$$

Multiplying the numerator and denominator of the second term by $x_0^2/R^2$ turns it into $(x_0^2/R-x_0\cos\theta)/D$. The sum is

$$\frac{R+x_0^2/R-2x_0\cos\theta}{D}=\frac{D/R}{D}=\frac1R .$$

This is independent of angle, so the contributions of source and sink cancel and the rim current vanishes.

The current contacts are at $\mp3s/2$, so their images are at $\mp b'$ with $b'=R^2/(3s/2)=d^2/(6s)$. Equation (1), with $b=b'$ and $a=s/2$, gives the added voltage:

$$\frac VI=\frac{R_s}{\pi}\left[\ln2+\ln\frac{d^2+3s^2}{d^2-3s^2}\right].$$

For $d\gg s$ the second logarithm is about $6s^2/d^2$, and the sheet becomes infinite as $d\to\infty$. At the other end, $d\to3s$ puts the current contacts on the rim. The second logarithm becomes $\ln(12/6)=\ln2$ and $V/I$ doubles: each image merges with its contact. In this disc the insulated rim confines the current and raises the voltage.

## A perpendicular magnetic field

For one carrier type with field-independent mobility, let $h=\mu B$ (in SI units). Up to the sign of the Hall terms, which depends on the carrier charge and field direction,

$$\mathbf E=R_s\begin{pmatrix}1&h\\-h&1\end{pmatrix}\mathbf K,\qquad
\mathbf K=\frac{1}{R_s(1+h^2)}\begin{pmatrix}1&-h\\h&1\end{pmatrix}\mathbf E .$$

The off-diagonal part contributes to $\nabla\cdot\mathbf K$ a multiple of $\partial_x\partial_y\phi-\partial_y\partial_x\phi=0$, so the potential still obeys Laplace's equation. Around one contact the field is radial, and the Hall current circulates without carrying charge outward. The outward current is set by the diagonal conductivity $\sigma_{xx}=1/[R_s(1+h^2)]$. Repeating the derivation with $1/\sigma_{xx}$ in place of $R_s$ gives

$$\frac VI=\frac{\ln2}{\pi}R_s\left[1+(\mu B)^2\right].$$

At $B=0$ the earlier result returns. In this model the diagonal resistivity does not change with field, yet the apparent sheet resistance does. An infinite sheet has no side edges on which charge could collect to oppose the Hall current. With nearby edges the boundary condition changes, and this formula need not hold.

## An InSb film

Take an undoped InSb film on an insulating GaAs wafer at 300 K, with rough typical values: electron density $2\times10^{16}$ cm$^{-3}$, mobility 40000 cm²/Vs and thickness 1000 nm, which is $10^{-4}$ cm. Restoring the elementary charge,

$$\frac1{R_s}=(1.602\times10^{-19})(2\times10^{16})(40000)(10^{-4})\ \Omega^{-1}=0.01282\ \Omega^{-1},$$

so $R_s=78.0\ \Omega$, or 0.0190 atomic units. With $I=0.10$ mA, an infinite sheet gives $V=0.10\ \text{mA}\times78.0\ \Omega\times0.2206=1.721$ mV.

For $s=1$ mm on a 50 mm wafer the voltage is 1.727 mV. Applying the infinite-sheet factor gives $4.532\times17.27\ \Omega=78.3\ \Omega$, which is 0.35 % above the input value. The thickness correction is of order $10^{-1366}$ and can be forgotten.

Placement matters more. Moving contact 2 towards contact 3 by $\delta$ changes the voltage by $-(IR_s/2\pi)(1/s+1/2s)\delta$ to first order, or $-3\delta/(4s\ln2)$ relative to $V$. For $\delta=10$ µm this is $-1.08$ %. A contact of radius $a_c=25$ µm disturbs the field $E$ like a dipole, with a potential of order $Ea_c^2/s$ at distance $s$. Compared with $Es$, the scale is $(a_c/s)^2=0.06$ %. This is a scale, not the size of the error. If all four contacts short the film beneath them, their dipoles add to a relative change of $-\frac{4}{3\ln2}(a_c/s)^2\approx-1.9\,(a_c/s)^2$, or $-0.12$ %. A contact whose interface resistance is too high to short the film disturbs the field much less. In the one-carrier model a field of 50 µT changes the reading by a fraction $4\times10^{-8}$ of its zero-field value, but 25 mT changes it by 1 %.

Temperature matters as well. For Boltzmann statistics and parabolic bands, the intrinsic density varies as $T^{3/2}e^{-E_g/2k_BT}$. Writing the gap as $E_g=E_0-\gamma T$, with $E_0=0.25$ eV and $E_g=0.17$ eV at 300 K, gives

$$\frac{d\ln n}{dT}=\frac{3}{2T}+\frac{E_0}{2k_BT^2}=2.1\ \%\ \text{per K}.$$

At fixed mobility $R_s$ falls at this rate; where the mobility drops with rising temperature, as in bulk InSb near 300 K, it falls more slowly. Fermi statistics and a nonparabolic conduction band together, with fixed band-edge masses of 0.014 and 0.43 electron masses for electrons and holes, barely change the slope (2.15 % per K), because they act in opposite directions: Fermi statistics alone give 1.99 % per K and nonparabolicity alone 2.22 % per K. The conduction band is taken here as $E(1+E/E_g)=\hbar^2k^2/2m$. Together the two effects raise the calculated density from $2.02\times10^{16}$ to $2.47\times10^{16}$ cm$^{-3}$. At the same mobility, the latter would give $78.0\times2/2.47\approx63\ \Omega$. These figures depend on the assumed electron mass: 0.012 in place of 0.014 lowers the density to $2.18\times10^{16}$ cm$^{-3}$, and a mass proportional to the gap lowers the slope to 2.03 % per K. The density estimate is thus far less certain than the geometrical factor.

The measuring current itself is gentle on the film. The drop between the edges of the current contacts is about $(IR_s/\pi)\ln(3s/a_c)=12$ mV. With an assumed resistance of 1000 Ω at each current contact, the Joule heat of one contact and the film together is $P\approx1.1\times10^{-5}$ W. For an order of magnitude, leave out Peltier heat at the contacts and put all of $P$ into one hemisphere of radius $a_c$ on a substrate of thermal conductivity $\kappa=0.50$ W/(cm K). Integrating the temperature gradient $P/(2\pi\kappa r^2)$ outward gives a rise $P/(2\pi\kappa a_c)=1.4$ mK, which changes the density there by about 0.003 %. A flat isothermal disc would give $P/(4\kappa a_c)=2.2$ mK, and the omitted Peltier heat is comparable to $P$, so the rise is best read as a few mK and the local density change as of order 0.01 %. The field at the contact edge, $IR_s/(2\pi a_c)=0.50$ V/cm, is far below the rough 200 V/cm at which impact ionization sets in. Even if it persisted unchanged, it would need 3.4 mm to supply one band gap, so interband tunnelling within the film is negligible. This estimate does not cover the contact interface, where the assumed 1000 Ω drops 100 mV.

Two assumptions behind the 78 Ω are weak. First, holes were left out. With equal densities and a hole mobility of 800 cm²/Vs they add 2 % to the conductance, lowering $R_s$ to about 76.5 Ω. Second, InSb and GaAs have very different lattice constants, and the defective material near their interface has a lower mobility. If, for illustration, the lowest fifth of the film did not conduct, $R_s$ would rise by a factor $1/0.8$ to about 98 Ω. Neither change affects $\pi/\ln2$: as long as the whole film is thin compared with $s$ and no highly resistive layer separates conducting ones, the probe measures the inverse of the conductance summed through the depth. At zero magnetic field it cannot say how that sum divides into density and mobility; that takes a further measurement, usually of the Hall effect. The numerical output below lists the input values and the main results.

## Computed results

```
pi/ln2 = 4.532360; ln2/pi = 0.220636 (dimensionless)
Network, spacing 6 cells, 121 x 121 nodes: V/(I R_s) = 0.225267
Network, spacing 6 cells, 241 x 241 nodes: V/(I R_s) = 0.222256
Extrapolated to infinite sheet: V/(I R_s) = 0.221241
Infinite network, spacing 6 cells: V/(I R_s) = 0.221239
Infinite network, spacing 200 cells: V/(I R_s) = 0.220636
Excess of V/I at t/s = 0.5: 0.264 %
Excess of V/I at t/s = 1.0: 8.524 %
t/s giving 1 % excess: 0.621
Example inputs (rough typical values):
Temperature: 300 K; electron density: 2.0e+16 cm^-3
Electron mobility: 40000 cm2/Vs; hole: 800 cm2/Vs
Film thickness: 1000 nm; probe spacing: 1.0 mm
Wafer diameter: 50 mm; tip radius: 25 um
Current: 0.10 mA; contact resistance: 1000 ohm
Substrate thermal conductivity: 0.50 W/(cm K)
Gap at 300 K: 0.17 eV; linear T=0 intercept: 0.25 eV
Band-edge masses: electron 0.014, hole 0.43 electron masses
Example results:
Sheet resistance: 78.019 ohm = 0.01899 atomic units
Ideal voltage: 1.7214 mV; ideal V/I: 17.214 ohm
Voltage on finite wafer: 1.7273 mV
R_s inferred from it with pi/ln2: 78.289 ohm
Neglected effects:
Wafer edge: 0.346 % in V/I
log10 of relative thickness excess: -1366
Probe 2 moved 10 um towards probe 3: -1.08 % in V/I
Finite-tip scale (a/s)^2: 0.0625 %
Field 50 uT: relative change 4.0e-08
Field giving 1 % change: 25.0 mT
Hole share relative to electrons (n = p): 2.0 %
Intrinsic density, Boltzmann parabolic: 2.02e+16 cm^-3
Intrinsic density, Fermi nonparabolic: 2.47e+16 cm^-3
Density change, Boltzmann parabolic: 2.11 % per K
Density change, Fermi nonparabolic: 2.15 % per K
Contact heating estimate: 1.42 mK
Field at current tip: 0.497 V/cm
Rough impact-ionization onset: 200 V/cm
Distance over which tip field supplies one gap: 3.42 mm
```
